# Phonon confinement in silicon nanocrystals: how the envelope sets the Raman redshift: a numerical check

```python
"""Richter phonon-confinement model for silicon nanocrystals.

Result under test: the Raman line is a sum of Lorentzians centred at omega(q)
with weight q^2 |C(q)|^2, C being the Fourier transform of an envelope W(r).
For small q the mean redshift is D <q^2>, <q^2> = int |grad W|^2 / int W^2.
The peak redshift of a Gaussian envelope exp(-alpha r^2/L^2) runs from
D alpha/L^2 (narrow line) to 3 D alpha/L^2 (broad line).
Symbols: L diameter (nm), q wave number (1/nm), a lattice constant (nm),
omega0 and omegaX zone-centre and zone-edge frequencies (1/cm),
D curvature (nm^2/cm), fwhm Lorentzian full width (1/cm).
Redshifts are positive numbers in 1/cm.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar

a = 0.543
omega0, omegaX, omegaX_transverse = 520.0, 410.0, 460.0
fwhm = 4.0
L_main = 5.0
zone = 2 * np.pi / a
B = omega0**2 - omegaX**2
D = B * a**2 / (64 * omega0)
ALPHA_RICHTER, ALPHA_TIGHT = 2.0, 8 * np.pi**2
ALPHA_MATCHED = 4 * np.pi**2 / 3


def redshift(q, edge=omegaX):
    return omega0 - np.sqrt(edge**2 + (omega0**2 - edge**2) * np.cos(q * a / 4))


def q_grid(n=6000, top=zone):
    return (np.arange(n) + 0.5) * top / n


def gauss_weight(q, L, alpha):
    return q**2 * np.exp(-q**2 * L**2 / (2 * alpha))


def sinc_weight(q, L):
    v = q * L / (2 * np.pi)
    return (np.sinc(v - 1) - np.sinc(v + 1))**2


def radial_nodes(r_max, n=400):
    t, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * r_max * (t + 1), 0.5 * r_max * w


def transformed_weight(envelope, r_max, q):
    r, w = radial_nodes(r_max)
    return (np.sin(np.outer(q, r)) @ (w * r * envelope(r)))**2


def gradient_q2(envelope, r_max):
    r, w = radial_nodes(r_max)
    h = 1e-5
    slope = (envelope(r + h) - envelope(r - h)) / (2 * h)
    return np.sum(w * r**2 * slope**2) / np.sum(w * r**2 * envelope(r)**2)


def centroid(x, weight):
    return np.sum(x * weight) / np.sum(weight)


def intensity(d, x, weight, width):
    return np.sum(weight / ((x - d)**2 + (width / 2)**2))


def peak(x, weight, width=fwhm):
    """Scan for the highest intensity, then find the zero of its slope."""
    weight = weight / np.sum(weight)
    trial = np.linspace(0, 1.5 * centroid(x, weight), 161)
    i = int(np.argmax([intensity(d, x, weight, width) for d in trial]))

    def slope(d):
        u = (x - d) / (width / 2)
        return np.sum(weight * u / (u**2 + 1)**2)
    return brentq(slope, trial[max(i - 1, 0)], trial[min(i + 1, 160)], xtol=1e-12)


def half_widths(x, weight):
    p = peak(x, weight)
    half = intensity(p, x, weight, fwhm) / 2

    def excess(d):
        return intensity(d, x, weight, fwhm) - half
    return brentq(excess, p, p + 200) - p, p - brentq(excess, p - 100, p)


q = q_grid()
x = redshift(q)
models = {
    "Richter": lambda k, L: gauss_weight(k, L, ALPHA_RICHTER),
    "sinc": sinc_weight,
    "tight": lambda k, L: gauss_weight(k, L, ALPHA_TIGHT),
    "matched": lambda k, L: gauss_weight(k, L, ALPHA_MATCHED),
}
envelopes = {
    "Richter": (lambda r: np.exp(-ALPHA_RICHTER * r**2 / L_main**2),
                6 * L_main / np.sqrt(ALPHA_RICHTER)),
    "sinc": (lambda r: np.sinc(2 * r / L_main), L_main / 2),
    "tight": (lambda r: np.exp(-ALPHA_TIGHT * r**2 / L_main**2),
              6 * L_main / np.sqrt(ALPHA_TIGHT)),
}
q2_formula = {"Richter": 3 * ALPHA_RICHTER, "sinc": 4 * np.pi**2,
              "tight": 3 * ALPHA_TIGHT}

# Curvature of the branch against the finite difference at small q.
assert abs(redshift(0.05) / 0.05**2 / D - 1) < 1e-3

# Closed transforms and mean squares against real-space quadrature.
q_wide = q_grid(400000, 2000.0)
q2_numeric = {}
for name, (envelope, r_max) in envelopes.items():
    numeric = transformed_weight(envelope, r_max, q)
    closed = models[name](q, L_main)
    difference = numeric / numeric.sum() - closed / closed.sum()
    assert np.max(np.abs(difference)) < 1e-8 * np.max(closed / closed.sum())
    q2_numeric[name] = gradient_q2(envelope, r_max) * L_main**2
    in_q_space = centroid(q_wide**2, models[name](q_wide, L_main)) * L_main**2
    assert abs(q2_numeric[name] / q2_formula[name] - 1) < 1e-5
    # The sinc integral converges only as 1/cutoff, hence this tolerance.
    assert abs(in_q_space / q2_numeric[name] - 1) < 5e-4

# Sinc is the lowest state that vanishes at the surface.
points = 800
step = L_main / 2 / points
lowest = eigh_tridiagonal(np.full(points - 1, 2 / step**2),
                          np.full(points - 2, -1 / step**2),
                          select="i", select_range=(0, 0))[0][0] * L_main**2
parabola = gradient_q2(lambda r: 1 - (2 * r / L_main)**2, L_main / 2) * L_main**2
assert abs(lowest / q2_numeric["sinc"] - 1) < 1e-4
assert parabola > q2_numeric["sinc"]

# One confined mode of the same branch, by diagonalization on shells a/4 apart.
shells = 18
L_mode = 2 * shells * a / 4
top_square = eigh_tridiagonal(np.full(shells - 1, omegaX**2),
                              np.full(shells - 2, B / 2))[0][-1]
mode_shift = omega0 - np.sqrt(top_square)
assert abs(mode_shift / (D * (2 * np.pi / L_mode)**2) - 1) < 0.01

# Mean redshift from the full branch against D <q^2>.
for name in q2_formula:
    mean_full = centroid(x, models[name](q, 10.0))
    assert abs(mean_full / (D * q2_formula[name] / 100) - 1) < 0.03

# Narrow-line and broad-line limits of the peak, in units of D/L^2.
L_big = 20.0
mode_u = minimize_scalar(lambda u: -sinc_weight(u, 1.0) / u,
                         bounds=(1, 6), method="bounded").x
narrow_formula = {"sinc": mode_u**2, "tight": ALPHA_TIGHT}
limits = {}
for name, top in (("sinc", 1.5), ("tight", 3.1)):
    k = q_grid(20000, top)
    unit = D / L_big**2
    narrow = peak(redshift(k), models[name](k, L_big),
                  0.01 * narrow_formula[name] * unit) / unit
    broad = peak(x, models[name](q, L_big), 400.0) / unit
    limits[name] = (narrow, broad)
    # A finite width moves the narrow peak in first order of width/shift.
    assert abs(narrow / narrow_formula[name] - 1) < 0.03
    assert abs(broad / q2_formula[name] - 1) < 0.02

# Tight Gaussian at L equals Richter Gaussian at L/(2 pi).
tight_numeric = transformed_weight(*envelopes["tight"], q)
peak_equivalent = peak(x, models["Richter"](q, L_main / (2 * np.pi)))
assert abs(peak(x, tight_numeric) / peak_equivalent - 1) < 1e-6

# Radial integral against a three-dimensional sum over the true zone shape.
edge = (np.arange(64) + 0.5) / 64
gx, gy, gz = np.meshgrid(edge, edge, edge, indexing="ij")
inside = gx + gy + gz <= 1.5
k3 = zone * np.sqrt(gx**2 + gy**2 + gz**2)[inside]
peak_3d = peak(redshift(k3), np.exp(-k3**2 * 9.0 / (2 * ALPHA_TIGHT)))
peak_radial = peak(x, models["tight"](q, 3.0))
assert abs(peak_3d / peak_radial - 1) < 0.01

# A Gaussian cut off at the surface: second moment grows with the cutoff.
k_long = q_grid(8000, 80.0)
cut_long = transformed_weight(envelopes["Richter"][0], L_main / 2, k_long)
moment = np.cumsum(k_long**2 * cut_long)
growth = (moment[7999] - moment[3999]) / (moment[3999] - moment[1999])
assert abs(growth - 2) < 0.1
cut_weight = transformed_weight(envelopes["Richter"][0], L_main / 2, q)

# Apparent size exponent between 4 and 8 nm, and its cause.


def exponent(name, width):
    pair = [peak(x, models[name](q, L), width) for L in (4.0, 8.0)]
    return np.log2(pair[0] / pair[1])


exponents = {name: exponent(name, fwhm) for name in q2_formula}
exponent_broad = exponent("tight", 400.0)
assert exponents["tight"] < exponent_broad and abs(exponent_broad - 2) < 0.05

# Equal <q^2> but different shape: peaks nearly agree.
for L in (5.0, 8.0):
    ratio = peak(x, models["sinc"](q, L)) / peak(x, models["matched"](q, L))
    assert abs(ratio - 1) < 0.2

# Diameter inferred from one given redshift.
target = 3.0
brackets = {"Richter": (0.3, 5.0), "sinc": (1.0, 10.0), "tight": (2.0, 20.0)}
inferred = {name: brentq(lambda L: peak(x, models[name](q, L)) - target, *span)
            for name, span in brackets.items()}
for name, L in inferred.items():
    assert abs(peak(x, models[name](q, L)) - target) < 1e-6

# Neglected effects, for the tight Gaussian at the main diameter.
w_main = models["tight"](q, L_main)
base = peak(x, w_main)
spread = 0.2
w_spread = np.zeros_like(q)
for t in np.linspace(-4, 4, 41):
    L = L_main * np.exp(spread * t)
    w = models["tight"](q, L)
    w_spread += np.exp(-t**2 / 2) * L**3 * w / w.sum()
peak_spread = peak(x, w_spread)
peak_branches = peak(np.concatenate([x, redshift(q, omegaX_transverse)]),
                     np.concatenate([w_main, 2 * w_main]))
kT = const.k * 300 / (const.h * const.c * 100)
omega = omega0 - x
peak_stokes = peak(x, w_main / (omega * (1 - np.exp(-omega / kT))))
heating, per_kelvin = 100.0, 0.02
surface_stress, per_GPa = 1.0, 5.0
pressure = 2 * surface_stress / (L_main / 2 * 1e-9) / 1e9

print(f"a = {a} nm, zone radius = {zone:.3f} 1/nm")
print(f"omega0 = {omega0:.0f}, omegaX = {omegaX:.0f}, FWHM = {fwhm:.0f} 1/cm")
print(f"B = {B:.0f} 1/cm^2, curvature D = {D:.4f} nm^2/cm")
print("L^2 <q^2>, from real-space gradients (no unit):")
for name in q2_formula:
    print(f"  {name}: {q2_numeric[name]:.3f}")
print(f"  parabolic envelope: {parabola:.3f}; lowest state: {lowest:.3f}")
print(f"alpha: tight {ALPHA_TIGHT:.3f}, matched {ALPHA_MATCHED:.3f}")
print("Peak limits in units of D/L^2 (narrow line, broad line), L = 20 nm:")
for name, pair in limits.items():
    print(f"  {name}: {pair[0]:.2f}, {pair[1]:.2f}")
print(f"  sinc narrow-line limit from its weight: {mode_u**2:.2f}")
print("Peak redshift in 1/cm: L/nm, Richter, sinc, matched, tight")
for L in (2.0, 3.0, 4.0, 5.0, 6.0, 8.0, 10.0):
    row = [peak(x, models[n](q, L)) for n in ("Richter", "sinc", "matched", "tight")]
    print(f"  {L:4.0f} " + " ".join(f"{value:8.3f}" for value in row))
print("L = 5 nm: mean redshift, low-side and high-side half width, 1/cm")
for name in q2_formula:
    w = models[name](q, L_main)
    low, high = half_widths(x, w)
    print(f"  {name}: {centroid(x, w):.3f}, {low:.2f}, {high:.2f}")
print(f"Richter cut off at r = L/2: peak {peak(x, cut_weight):.3f} 1/cm")
print(f"  its mean redshift: {centroid(x, cut_weight):.3f} 1/cm")
print(f"  moment growth per doubled cutoff: {growth:.3f}")
print("Size exponent between 4 and 8 nm:")
print("  " + ", ".join(f"{n} {v:.3f}" for n, v in exponents.items()))
print(f"  tight, FWHM 400 1/cm: {exponent_broad:.3f}")
print(f"Diameter inferred from a redshift of {target:.0f} 1/cm, nm:")
print("  " + ", ".join(f"{n} {v:.3f}" for n, v in inferred.items()))
print(f"  ratio tight/Richter: {inferred['tight'] / inferred['Richter']:.4f}")
print(f"Tight, L = 3 nm: radial {peak_radial:.3f}, 3D zone {peak_3d:.3f} 1/cm")
print(f"Confined mode, L = {L_mode:.3f} nm: redshift {mode_shift:.3f} 1/cm")
print(f"Neglected effects, tight, L = 5 nm, base peak {base:.3f} 1/cm:")
print(f"  log-normal spread {spread}: peak {peak_spread:.3f} 1/cm")
print(f"  volume-weighted median: {L_main * np.exp(3 * spread**2):.3f} nm")
print(f"  transverse edge {omegaX_transverse:.0f} 1/cm: peak {peak_branches:.3f} 1/cm")
print(f"  Stokes factor at 300 K: peak {peak_stokes:.3f} 1/cm")
print(f"  FWHM doubled: peak {peak(x, w_main, 2 * fwhm):.3f} 1/cm")
print(f"  heating {heating:.0f} K at rough {per_kelvin} 1/(cm K):")
print(f"    extra redshift {heating * per_kelvin:.1f} 1/cm")
print(f"  rough surface stress {surface_stress:.0f} N/m: {pressure:.2f} GPa")
print(f"    at rough {per_GPa:.0f} 1/(cm GPa): blueshift {pressure * per_GPa:.1f} 1/cm")
print("no test failed")
```

Printed output:

```
a = 0.543 nm, zone radius = 11.571 1/nm
omega0 = 520, omegaX = 410, FWHM = 4 1/cm
B = 102300 1/cm^2, curvature D = 0.9063 nm^2/cm
L^2 <q^2>, from real-space gradients (no unit):
  Richter: 6.000
  sinc: 39.478
  tight: 236.871
  parabolic envelope: 42.000; lowest state: 39.478
alpha: tight 78.957, matched 13.159
Peak limits in units of D/L^2 (narrow line, broad line), L = 20 nm:
  sinc: 14.62, 39.20
  tight: 79.36, 236.71
  sinc narrow-line limit from its weight: 14.56
Peak redshift in 1/cm: L/nm, Richter, sinc, matched, tight
     2    1.076    4.600    4.369   20.381
     3    0.550    2.457    2.391    9.718
     4    0.327    1.577    1.569    6.008
     5    0.213    1.102    1.119    4.235
     6    0.150    0.809    0.838    3.219
     8    0.085    0.482    0.514    2.113
    10    0.054    0.318    0.343    1.522
L = 5 nm: mean redshift, low-side and high-side half width, 1/cm
  Richter: 0.217, 2.03, 2.02
  sinc: 1.395, 2.61, 2.29
  tight: 8.497, 8.98, 4.34
Richter cut off at r = L/2: peak 0.772 1/cm
  its mean redshift: 2.960 1/cm
  moment growth per doubled cutoff: 2.006
Size exponent between 4 and 8 nm:
  Richter 1.947, sinc 1.710, tight 1.508
  tight, FWHM 400 1/cm: 1.973
Diameter inferred from a redshift of 3 1/cm, nm:
  Richter 1.002, sinc 2.632, tight 6.294
  ratio tight/Richter: 6.2832
Tight, L = 3 nm: radial 9.718, 3D zone 9.718 1/cm
Confined mode, L = 4.887 nm: redshift 1.497 1/cm
Neglected effects, tight, L = 5 nm, base peak 4.235 1/cm:
  log-normal spread 0.2: peak 3.138 1/cm
  volume-weighted median: 5.637 nm
  transverse edge 460 1/cm: peak 3.056 1/cm
  Stokes factor at 300 K: peak 4.279 1/cm
  FWHM doubled: peak 5.062 1/cm
  heating 100 K at rough 0.02 1/(cm K):
    extra redshift 2.0 1/cm
  rough surface stress 1 N/m: 0.80 GPa
    at rough 5 1/(cm GPa): blueshift 4.0 1/cm
no test failed
```
